## Appendix: Herring's scaling law for long-wavelength phonons

### Premises and conventions

The crystal is an elastic continuum of density $\rho$ in which three-phonon processes conserve wavevector. The acoustic sheets are ordered as $\omega_1(\mathbf k)\le\omega_2(\mathbf k)\le\omega_3(\mathbf k)$. Sheet 3 is called longitudinal (LA) and sheets 1 and 2 transverse (TA), also in directions where the polarisations are mixed. The premises are:

1. The harmonic and cubic energies contain the displacement through its first gradients. Hence $\omega_j(\lambda\mathbf k)=\lambda\,\omega_j(\mathbf k)$ for $\lambda>0$.
2. Every wave of nonzero wavevector has positive elastic energy, and sheet 3 touches no other sheet.
3. Collinear processes within sheet 3 are excluded: its dispersion is taken to bend downwards by an arbitrarily small amount, which is dropped everywhere else. Lifetime broadening is omitted.
4. One mode $\mathbf q$ is displaced from equilibrium and all others have the Bose occupation $n(\omega)=1/(e^{\hbar\omega/k_BT}-1)$. Its excess occupation decays at the rate $1/\tau$.

### The rate and its homogeneity

For $\mathbf q+\mathbf k\to\mathbf k'$ the net loss is proportional to
$$n_qn_k(1+n_{k'})-(1+n_q)(1+n_k)n_{k'},$$
whose derivative with respect to $n_q$ is $n_k-n_{k'}$. In a volume $V$ each phonon contributes an amplitude $\sqrt{\hbar/2\rho V\omega}$, so the squared matrix element is $\hbar^3|\Phi|^2/(8\rho^3V\omega_q\omega_k\omega_{k'})$. Here $\Phi$ is the cubic elastic energy contracted with three polarisations and three wavevectors. The golden rule gives
$$\frac1{\tau}=\frac{\pi\hbar}{4\rho^3}\sum_{jj'}\int\!\frac{d^3k}{(2\pi)^3}\,\frac{|\Phi|^2}{\omega_q\omega_k\omega_{k'}}\,(n_k-n_{k'})\,\delta(\omega_q+\omega_k-\omega_{k'}),\qquad \mathbf k'=\mathbf k+\mathbf q. \tag{1}$$
Decays $\mathbf q\to\mathbf k+\mathbf k'$ add a term of the same form with $\tfrac12(1+n_k+n_{k'})$, $\mathbf k'=\mathbf q-\mathbf k$ and $\delta(\omega_q-\omega_k-\omega_{k'})$.

Replace $\mathbf q$ and $T$ by $\lambda\mathbf q$ and $\lambda T$, and the integration variable by $\lambda\mathbf k$. The volume element gives $\lambda^3$, the ratio $|\Phi|^2/\omega_q\omega_k\omega_{k'}$ gives $\lambda^{6-3}$, the delta function gives $\lambda^{-1}$, and the occupations are unchanged. Therefore
$$\frac1{\tau(\lambda\mathbf q,\lambda T)}=\frac{\lambda^5}{\tau(\mathbf q,T)},\qquad \frac1{\tau}=T^5F_{\hat q}(q/T). \tag{2}$$
If $F_{\hat q}(x)\propto x^s$ for $x\to0$, then $1/\tau\propto\omega^sT^{5-s}$. It remains to find $s$.

### Which processes an LA phonon can use

For a fixed unit polarisation $\mathbf e$, let $B_e(\mathbf k,\mathbf q)=C_{ijlm}e_ik_je_lq_m/\rho$. This form is symmetric in $\mathbf k,\mathbf q$ and, by premise 2, positive definite. Since $\omega_j^2=B_{e}(\mathbf k,\mathbf k)$ for the eigenvector $\mathbf e$, the Hellmann–Feynman theorem and the Cauchy–Schwarz inequality give
$$\omega_j\,\mathbf q\cdot\nabla\omega_j=B_e(\mathbf k,\mathbf q)\le\sqrt{B_e(\mathbf k,\mathbf k)B_e(\mathbf q,\mathbf q)}\le\omega_j\,\omega_3(\mathbf q).$$
Along the segment from $\mathbf k$ to $\mathbf k+\mathbf q$ the sheets are continuous and piecewise smooth, so integration yields
$$\omega_j(\mathbf k+\mathbf q)-\omega_j(\mathbf k)\le\omega_3(\mathbf q). \tag{3}$$
Cauchy–Schwarz equality requires $\mathbf k\parallel\mathbf q$. In that case the transverse sheets still satisfy (3) strictly, because $\omega_{1,2}(\mathbf q)<\omega_3(\mathbf q)$. Equality is thus confined to collinear processes in sheet 3, which premise 3 excludes.

An LA phonon consequently cannot be absorbed with the partner staying on its sheet or moving to a lower one. The partner must move to a higher sheet $j'>j$. Applying (3) with $-\mathbf q$ gives $\omega_{j'}(\mathbf k+\mathbf q)\ge\omega_{j'}(\mathbf k)-\omega_3(\mathbf q)$, so energy conservation requires
$$\omega_{j'}(\mathbf k)-\omega_j(\mathbf k)\le2\,\omega_3(\mathbf q). \tag{4}$$

Where the sheets are separated by a gap proportional to $k$, (4) restricts $k$ to order $q$. In decays, energy conservation does the same. For $\hbar\omega_q\ll k_BT$ all occupations in these processes become $k_BT/\hbar\omega$. The rate is then linear in $T$, and (2) makes it proportional to $q^4T$. Thermal partners with $k\gg q$ can contribute near contacts of sheets 1 and 2.

### Contacts of the transverse sheets in a cubic crystal

Put $D=C_{12}+C_{44}$ and $\gamma=C_{11}-C_{12}-2C_{44}$. The values $\rho\omega^2$ are the eigenvalues of
$$\Lambda=C_{44}k^2\,\mathbb 1+\gamma\,\mathrm{diag}(k_x^2,k_y^2,k_z^2)+D\,\mathbf k\mathbf k^{T}.$$
Take $\gamma<0$, $D>0$ and $C_{11}>C_{44}$. The expectation value of $\Lambda$ in $\hat{\mathbf k}$ is at least $C_{11}k^2$, so $\rho\omega_3^2\ge C_{11}k^2$. The term $D\mathbf k\mathbf k^T$ has rank one, so the second eigenvalue is at most the largest eigenvalue of the remainder, and $\rho\omega_2^2\le C_{44}k^2$. Sheet 3 is therefore isolated, as premise 2 demands.

At a contact of sheets 1 and 2, $\Lambda=\mu\mathbb 1+\nu\,\mathbf e\mathbf e^T$ with $\nu>0$ and $\mathbf e$ the longitudinal polarisation. Off the diagonal, $Dk_ik_j=\nu e_ie_j$.

- If no $k_i$ vanishes, these three equations give $\nu e_i^2=Dk_i^2$. The diagonal then requires equal $k_i^2$, which is a $\langle111\rangle$ direction.
- If $k_z=0$ alone, then $e_z=0$ and $\mu=C_{44}k^2$. The diagonal gives $\nu e_x^2=(D+\gamma)k_x^2$ and likewise for $y$, hence $D^2=(D+\gamma)^2$. Since $D+\gamma=C_{11}-C_{44}>0$, this would need $\gamma=0$, a contradiction.
- If two components vanish, the direction is $\langle100\rangle$ and the sheets touch.

**Tangential contact at [001].** Let $\mathbf k\simeq k(\theta\cos\varphi,\theta\sin\varphi,1)$. Eliminating the longitudinal component to second order in $\theta$ leaves a two-by-two matrix. Apart from a multiple of the identity it is $\tfrac12k^2\theta^2(a\cos2\varphi\,\sigma_z+b\sin2\varphi\,\sigma_x)$, with Pauli matrices $\sigma$ and
$$a=\gamma\frac{C_{11}+C_{12}}{C_{11}-C_{44}},\qquad b=\gamma\frac{C_{12}+C_{44}}{C_{11}-C_{44}}.$$
With $c_T=\sqrt{C_{44}/\rho}$ the splitting is
$$\omega_2-\omega_1=c_Tk\theta^2w(\varphi),\qquad w=\frac{W}{2C_{44}},\qquad W=\sqrt{a^2\cos^22\varphi+b^2\sin^22\varphi}. \tag{5}$$

**Conical contact at [111].** For a small tilt $\theta$, first-order perturbation theory in the term with $\gamma$ gives a splitting of $\rho\omega^2$ equal to $\tfrac{2\sqrt2}{3}|\gamma|k^2\theta$, independent of azimuth. This is linear in $\theta$.

### The LA exponent in a cubic crystal

Near [001], (4) implies $\theta^2\sim q/k$. The shift of $\mathbf k$ by $\mathbf q$ changes the splitting by order $q\theta$, which is of higher order than $q$. With $\alpha$ the angle between $\mathbf q$ and [001], and $c_L=\omega_3(\mathbf q)/q$, energy conservation becomes
$$c_Tk\theta^2w(\varphi)=q\,(c_L-c_T\cos\alpha)>0,\qquad \int\theta\,d\theta\,\delta(\dots)=\frac1{2c_Tkw(\varphi)}. \tag{6}$$
The integral does not depend on $q$.

To leading order $\Phi=qk^2\,\Psi$, where $\Psi$ is the matrix element of $P\sigma_z+R\sigma_x$ between the two transverse polarisations. For the LA polarisation $\mathbf e$, fourfold and mirror symmetry give
$$P=p\,(e_x\hat q_x-e_y\hat q_y),\qquad R=r\,(e_x\hat q_y+e_y\hat q_x),$$
with elastic moduli $p$ and $r$, taken as nonzero. The polarisations are the eigenvectors of the matrix preceding (5), so
$$\Psi^2=\frac{(Pb\sin2\varphi-Ra\cos2\varphi)^2}{W^2}.$$
$P$ and $R$ cannot vanish at all three cubic axes. If they did, the symmetric part of $\mathbf e\hat{\mathbf q}^T$ would be a multiple of the identity. Its rank is at most 2, so it would be zero, which is impossible for two nonzero vectors.

Finally, $n_k-n_{k'}\simeq\omega_q(-\partial n/\partial\omega)$. Inserting these factors in (1) cancels $\omega_q$ and gives, for each contact half-line,
$$\frac{\hbar q^2J}{64\pi^2\rho^3c_T^3}\int_0^\infty\!dk\,k^3\left(-\frac{\partial n}{\partial\omega}\right)_{\omega=c_Tk},\qquad J=\int_0^{2\pi}\!d\varphi\,\frac{\Psi^2}{w}. \tag{7}$$
The $k$ integral equals $6\zeta(3)(k_BT/\hbar)^3/c_T^4$. Summing over the six half-lines $\langle100\rangle$,
$$\boxed{\frac1{\tau_{LA}}=\frac{3\zeta(3)}{32\pi^2}\,\frac{\hbar q^2}{\rho^3c_T^7}\left(\frac{k_BT}{\hbar}\right)^3\sum J\;\propto\;\omega^2T^3} \tag{8}$$

The conical contacts do not alter this order. Let $\boldsymbol\kappa$ be the component of $\mathbf k$ perpendicular to the contact line, and write the two frequencies as a common linear part $\pm N(\boldsymbol\kappa)$, where $N^2$ is a positive quadratic form. Then $\omega_2(\mathbf k+\mathbf q)-\omega_1(\mathbf k)$ is convex in $\boldsymbol\kappa$, and by (3) it lies below $\omega_3(\mathbf q)$ at $\boldsymbol\kappa=0$. Energy conservation thus selects a regular closed curve of size $\kappa\sim q$. The area element gives $q^2$ and the delta function $q^{-1}$, one power of $q$ more than in (6). The contribution goes as $\omega^3T^2$, smaller than (8) by a factor of order $\hbar\omega/k_BT$. Hence $s=2$.

### Other exponents

The factor $|\Phi|^2/\omega_q\omega_k\omega_{k'}$ contributes one power of $q$ and the occupation difference another. The phase space supplies the rest.

- **TA phonons, $s=1$.** A partner on sheet 3 can remain there if $\hat{\mathbf q}\cdot\nabla\omega_3(\mathbf k)=\omega_q/q$. As $\mathbf k$ turns from $\hat{\mathbf q}$ to $-\hat{\mathbf q}$, the left side runs continuously from $c_L$ to $-c_L$, so a solution exists. The delta function contributes $q^{-1}$, and with nonzero coupling the rate goes as $\omega T^4$.
- **LA phonons at lower symmetry.** With nonzero coupling, a tangential contact gives $s=2$. If all contacts are isolated and conical, $s=3$. If there is none, $s=4$.
- **LA phonons in an isotropic solid, $s=4$.** The transverse sheets coincide, and $c_T(|\mathbf k+\mathbf q|-k)\le c_Tq<c_Lq$ forbids transitions between them. The processes with $k\sim q$ remain.

### High temperature

Let the homogeneous dispersion and coupling end at a cutoff $k=K\gg q$, and let $k_B\theta$ be the largest phonon energy below it. For $T\gg\theta$, $-\partial n/\partial\omega\to k_BT/\hbar\omega^2$. The geometry in $\mathbf q$ is unchanged, and (7) gives
$$\frac1{\tau_{LA}}=\frac{q^2K^2k_BT}{128\pi^2\rho^3c_T^5}\sum J\;\propto\;\omega^2T. \tag{9}$$
The same replacement in the other cases gives $\omega^sT$ with the value of $s$ found above.

### Illustration: LA phonons of carrier drag in Ge

The compiled elastic constants of Ge (Råsander 2015) are $C_{11}=129$ GPa, $C_{12}=48$ GPa and $C_{44}=67$ GPa. They give $\gamma=-53.0$ GPa, so the conditions of the cubic derivation hold and $s=2$.

The remaining parameters define a model: an assumed density $\rho=5300$ kg/m³, an assumed carrier mass of $0.2$ free-electron masses and an assumed coupling modulus $p=300$ GPa. The phonon travels along [100] and has the wavevector of a carrier with kinetic energy $k_BT$, $q=\sqrt{2m^*k_BT}/\hbar$. Then $R=0$ at every contact, $P^2=p^2$ at the four half-lines $\pm[010]$ and $\pm[001]$, and $P=0$ at $\pm[100]$.

| Quantity | $T=20$ K | $T=30$ K |
|---|---:|---:|
| $q$ (1/m) | 9.51 × 10⁷ | 1.16 × 10⁸ |
| $\hbar\omega/k_BT$ | 0.179 | 0.146 |
| $1/\tau_{LA}$ from (8) (1/s) | 2.01 × 10⁵ | 1.02 × 10⁶ |
| $c_L\tau_{LA}$ (cm) | 2.46 | 0.486 |

With the compiled Debye temperature of 373 K (Råsander 2015), the higher temperature corresponds to $T/\theta=0.0804$. Because $q^2\propto T$ for these phonons, (8) gives $1/\tau_{LA}\propto T^4$. The model rate therefore rises by a factor of 5.06 between the two temperatures, whereas at fixed $q$ it would rise by 3.38.